# Interface Polarization Charge of Al0.3Ga0.7N on GaN during Plastic Relaxation

## Question

A layer of Al$_{0.3}$Ga$_{0.7}$N is grown on thick, strain-free GaN. Both crystals are wurtzite and metal-polar: the growth direction $z$ is [0001]. The symbol $P$ denotes the $z$ component of polarization, positive along growth. The layer's top surface is free of mechanical load.

Misfit dislocations at the interface may relax the layer plastically. Its mean in-plane lattice constant is then

$$a_{\rm L}=a_{\rm G}+R\,(a_0-a_{\rm G}),$$

where $a_{\rm G}$ is the lattice constant of GaN, $a_0$ that of the strain-free alloy, and $R$ the degree of relaxation. A coherent layer has $R=0$ and a fully relaxed one $R=1$.

Use these rough typical values:

| Quantity | GaN | AlN |
|---|---:|---:|
| $a$ (nm) | 0.3189 | 0.3112 |
| $P_{\rm sp}$ (μC/cm²) | −3.4 | −9.0 |
| $e_{31}$ (μC/cm²) | −49 | −60 |
| $e_{33}$ (μC/cm²) | 73 | 146 |
| $C_{13}$ (GPa) | 103 | 108 |
| $C_{33}$ (GPa) | 405 | 373 |

Interpolate linearly in the aluminium fraction $x$, but add $2.1\,x(1-x)$ μC/cm² to the spontaneous polarization $P_{\rm sp}$. The polarization constants are effective values measured from a zincblende reference. Until part (f), take the dislocation cores to be electrically neutral.

## (a) Find the in-plane strain as a function of $R$.

**Answer.** Strain is measured from the layer's own unstrained state, so the denominator is $a_0$:

$$\eta=\frac{a_{\rm L}-a_0}{a_0}.$$

Inserting the definition of $a_{\rm L}$ gives

$$\eta=\frac{a_{\rm G}-a_0+R(a_0-a_{\rm G})}{a_0}
=(1-R)\frac{a_{\rm G}-a_0}{a_0}
=(1-R)\eta_0.$$

The dependence on $R$ is linear because $R$ was defined through the lattice constant. For $x=0.3$,

$$a_0=0.7(0.3189)+0.3(0.3112)=0.31659\ {\rm nm},$$

$$\eta_0=\frac{0.3189-0.31659}{0.31659}=0.00730.$$

The coherent layer is under a tensile strain of 0.730%. Dislocations allow it to contract laterally towards $a_0$, and this removes the tension.

## (b) Find the piezoelectric polarization at a given $R$.

**Answer.** For equal strains along both in-plane axes, $\eta_{xx}=\eta_{yy}=\eta$. In linear elasticity, without the effect of the electric field on strain, the normal stress is

$$\tau_{zz}=C_{13}(\eta_{xx}+\eta_{yy})+C_{33}\eta_{zz}.$$

The free surface requires $\tau_{zz}=0$. Hence

$$\eta_{zz}=-2\frac{C_{13}}{C_{33}}\eta.$$

The layer is stretched in the plane and becomes thinner along $z$. At $R=0$ the normal strain is −0.386%.

The piezoelectric polarization along $z$ is

$$P_{\rm pz}=e_{31}(\eta_{xx}+\eta_{yy})+e_{33}\eta_{zz}.$$

Substituting both strains gives

$$P_{\rm pz}=2e_{31}\eta-2e_{33}\frac{C_{13}}{C_{33}}\eta
=2(1-R)\eta_0\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).$$

In wurtzite the in-plane polarization components couple to the shear strains $\eta_{xz}$ and $\eta_{yz}$. These are zero here, so only the $z$ component is present.

The interpolated constants are $e_{31}=-52.3$ μC/cm², $e_{33}=94.9$ μC/cm², $C_{13}=104.5$ GPa and $C_{33}=395.4$ GPa. Therefore

$$e_{31}-e_{33}\frac{C_{13}}{C_{33}}
=-52.3-94.9\frac{104.5}{395.4}
=-77.4\ \mu{\rm C/cm^2},$$

$$P_{\rm pz}(R=0)=2(0.00730)(-77.4)
=-1.13\ \mu{\rm C/cm^2}.$$

Both terms in the bracket are negative. Lateral stretching and normal contraction thus act in the same direction, and $P_{\rm pz}$ points towards the substrate.

## (c) Derive the bound sheet charge at the interface.

**Answer.** Bound charge density is $\rho_{\rm b}=-dP/dz$ when $P$ varies along $z$ alone. Integration from a point in GaN to a point in the layer gives the charge per area:

$$\sigma=-\int_{\rm GaN}^{\rm layer}\frac{dP}{dz}\,dz
=P({\rm GaN})-P({\rm layer}).$$

The total depends on the two end values, whether the change between them is abrupt or gradual. A graded interface spreads the same charge over a finite thickness.

GaN is unstrained, so $P({\rm GaN})=P_{\rm sp}^{\rm G}$. In the alloy, $P({\rm layer})=P_{\rm sp}^{\rm A}+P_{\rm pz}$. Hence

$$\sigma(R)=P_{\rm sp}^{\rm G}-P_{\rm sp}^{\rm A}-P_{\rm pz}(R).$$

Define the two contributions

$$\sigma_{\rm sp}=P_{\rm sp}^{\rm G}-P_{\rm sp}^{\rm A},\qquad
\sigma_{\rm pz}=-2\eta_0\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).$$

The result of part (b) then gives

$$\boxed{\sigma(R)=\sigma_{\rm sp}+(1-R)\sigma_{\rm pz}}.$$

For growth with the opposite polarity, keep $z$ along growth. Reversing the crystal's polar axis reverses the $z$ components of both spontaneous and piezoelectric polarization, while the biaxial strain is unchanged. Every term in $\sigma$ then changes sign. Relaxation still removes the piezoelectric part, but the interface charge is negative.

## (d) Calculate the charge for several degrees of relaxation.

**Answer.** The alloy's spontaneous polarization is

$$P_{\rm sp}^{\rm A}=0.7(-3.4)+0.3(-9.0)+2.1(0.3)(0.7)
=-4.64\ \mu{\rm C/cm^2}.$$

The two contributions are therefore

$$\sigma_{\rm sp}=-3.4-(-4.64)=1.24\ \mu{\rm C/cm^2},$$

$$\sigma_{\rm pz}=-(-1.13)=1.13\ \mu{\rm C/cm^2}.$$

| $R$ | $\eta$ (%) | $\sigma$ (μC/cm²) | Spontaneous share (%) |
|---:|---:|---:|---:|
| 0 | 0.730 | 2.37 | 52 |
| 0.25 | 0.547 | 2.09 | 59 |
| 0.50 | 0.365 | 1.80 | 69 |
| 0.75 | 0.182 | 1.52 | 81 |
| 1 | 0 | 1.24 | 100 |

The slope is

$$\frac{d\sigma}{dR}=-\sigma_{\rm pz}=-1.13\ \mu{\rm C/cm^2}$$

per unit of $R$. The spontaneous share rises because the total falls; $\sigma_{\rm sp}$ itself is the same in every row.

Division by the elementary charge $e$ gives $1.48\times10^{13}$ charges per cm² at $R=0$ and $7.7\times10^{12}$ per cm² at $R=1$. These are bound charges expressed as a number density, not yet densities of mobile electrons.

The bowing term matters. It makes $P_{\rm sp}^{\rm A}$ less negative by 0.44 μC/cm² and lowers $\sigma$ by that amount at every $R$. Without it, $\sigma_{\rm sp}$ would be $0.3(9.0-3.4)=1.68$ μC/cm². The third digit in the table serves only to follow the arithmetic, and even the second depends on the data: other published piezoelectric constants put $\sigma_{\rm pz}$ between about 0.8 and 1.3 μC/cm², and $\sigma(0)$ between about 2.1 and 2.6 μC/cm².

## (e) Show what remains at full relaxation, and explain why it need not vanish with the strain.

**Answer.** At $R=1$, part (a) gives $\eta=0$. The normal strain and $P_{\rm pz}$ then vanish as well, leaving

$$\sigma(1)=P_{\rm sp}^{\rm G}-P_{\rm sp}^{\rm A}
=\sigma_{\rm sp}=1.24\ \mu{\rm C/cm^2}.$$

In this model the spontaneous contribution is intact. It is the difference between two spontaneous polarizations, not the layer's value of −4.64 μC/cm² taken alone. If two materials had equal $P_{\rm sp}$, a fully relaxed interface between them would carry no polarization charge in this model. The model drops the polarizations of the two zincblende references. These cancel when the in-plane cells are equal, as at $R=0$, but not otherwise; part (f) recovers the dropped term.

Symmetry shows why zero strain does not require zero polarization. The point-group operations of wurtzite are rotations about the $c$ axis and reflections in planes that contain this axis. None of them reverses a vector along $c$, so a polarization along $c$ is allowed in the unstrained crystal. Symmetry permits this polarization; its magnitude comes from the material.

Plastic slip by a complete lattice vector brings the crystal on the two sides of the slip plane back into register. Away from the dislocation cores, its composition, orientation and polarity are unchanged. Relaxation by such slip removes the elastic strain without reversing the polar axis. The argument would fail if relaxation were accompanied by inverted domains or by a change of composition.

The surviving charge can also be found from electrostatics without using the formula for $\sigma$. Represent each crystal by 30 cells of length 0.5 nm. Each cell holds planes of charge +20 and −20 μC/cm², with the negative plane above the positive one. Their separation is chosen to give $P=-3.4$ μC/cm² in GaN and −4.64 μC/cm² in the relaxed alloy. Five cells of intermediate polarization form a graded interface. The potentials of all planes were summed, and the mean fields found from potential differences across whole cells on either side. The vacuum permittivity times the jump in mean field was 1.24 μC/cm², in agreement with $\sigma(1)$. This confirms the electrostatics for the chosen values of $P$. The planes carry the same charge per area in both crystals, so the stack says nothing about the unequal numbers of cells treated in part (f).

## (f) The dislocation cores need not be neutral. Estimate the charge if every excess interface bond is filled with two electrons.

**Answer.** A hexagonal surface cell has area $A=\sqrt3\,a^2/2$. The relaxed alloy has the smaller lattice constant and therefore more cells per area than GaN. The excess is

$$\Delta n=\frac{1}{A_{\rm A}}-\frac{1}{A_{\rm G}}
=\frac{2}{\sqrt3}\left(\frac{1}{a_0^2}-\frac{1}{a_{\rm G}^2}\right).$$

With $a_0=0.31659$ nm and $a_{\rm G}=0.3189$ nm,

$$\Delta n=1.66\times10^{13}\ {\rm cm^{-2}}.$$

Cut the interface through the vertical bonds, one per cell. For metal-polar growth, each such bond has a metal atom below and a nitrogen atom above. The excess cells belong to the alloy above the cut, so the unpaired bonds are on nitrogen.

Nitrogen has five valence electrons for four bonds and contributes 5/4 electron to each; the metal atom contributes 3/4. An unpaired nitrogen bond is neutral, in this average count, when it holds 5/4 electron. Filling it with two electrons adds

$$2-\frac54=\frac34$$

electron. The core charge per area is then

$$\sigma_{\rm core}=-\frac34e\,\Delta n
=-2.00\ \mu{\rm C/cm^2}.$$

Adding this to the polarization charge gives

$$\sigma(1)+\sigma_{\rm core}=1.24-2.00=-0.76\ \mu{\rm C/cm^2}.$$

The net fixed charge has changed sign, although the spontaneous contribution is still +1.24 μC/cm². The result of part (e) does not fix the total charge of a dislocated interface. The division into polarization and core charge is itself a convention. With closed-shell ions and cells cut through the vertical bonds, the zincblende reference has a polarization $\frac34e/A$, about 136 μC/cm² for GaN and 138 μC/cm² for the relaxed alloy, and the difference of the two is the −2.00 μC/cm² found above. The filled-bond result −0.76 μC/cm² is thus the bound charge between neutral closed-shell cells, while the neutral cores of part (e) need 5/4 electron per excess bond on average. At partial relaxation the same term is about $-2.00R$ μC/cm². If a fraction $f$ of the excess bonds were filled and the rest stayed neutral, the net charge would be $1.24-2.00f$ μC/cm², which vanishes at $f=0.62$.

This is an illustrative case, not a prediction of core structure. Even the sign depends on where the lattices are joined: a cut through the inclined bonds leaves three metal bonds per excess cell, and emptying them gives $+\frac94e\,\Delta n=+6.0$ μC/cm². Atoms in a core may rearrange, and its electron occupation depends on the Fermi level and on impurities. At $R=0$ the two crystals have equal in-plane cells, so this source of core charge is absent.

The charge is also not uniform along the interface. The two relaxed lattices come back into register along a close-packed row when $N$ GaN spacings equal $N+1$ alloy spacings:

$$Na_{\rm G}=(N+1)a_0,\qquad
N=\frac{a_0}{a_{\rm G}-a_0}.$$

The corresponding length is

$$L=Na_{\rm G}=\frac{a_{\rm G}a_0}{a_{\rm G}-a_0}=43.7\ {\rm nm}.$$

The formula for $\sigma(R)$ uses the mean strain and gives an area average. It does not describe the local strain and charge near individual dislocations.

## (g) For a 25 nm layer with relative permittivity 9.5, find the field without mobile charge. Is that state possible? Estimate the smaller corrections too.

**Answer.** Take the field in GaN to be zero and treat the polarization of part (c) as fixed. Gauss's law gives an upward field in the layer:

$$E=\frac{\sigma}{\varepsilon_{\rm r}\varepsilon_0},$$

where $\varepsilon_0$ is the vacuum permittivity. For the coherent layer,

$$E(0)=\frac{2.37\times10^{-2}\ {\rm C/m^2}}
{9.5\,\varepsilon_0}=2.82\ {\rm MV/cm},$$

and the voltage across 25 nm is 7.0 V. At the same thickness, the fully relaxed layer with neutral cores has 1.47 MV/cm and 3.7 V.

An upward field makes the electron energy rise towards the top surface. In the coherent layer this rise is 7.0 eV, larger than the alloy's rough gap of 4.0 eV. The valence band at the surface would lie above the conduction band at the interface, so electrons could lower their energy by moving to the interface. The unscreened state is therefore not an equilibrium state. For $R=1$ the rise of 3.7 eV is close to the gap, and this comparison alone does not decide the matter: surface states and the conduction-band step also count.

If $n$ mobile electrons per area collect at the interface, the field in the layer becomes

$$E=\frac{\sigma-en}{\varepsilon_{\rm r}\varepsilon_0}.$$

This uniform field holds for an undoped layer; ionized donors make the field vary with $z$, and the formula then gives its value just above the interface. As long as that field points upward, $n$ is less than $\sigma/e$. Its value depends on layer thickness, surface potential, doping and gate voltage, none of which enters $\sigma(R)$.

Three of the smaller effects left out of the polarization model are estimated here. The piezoelectric response of second order in strain is also left out and is not estimated.

**Cell area.** If the dipole of a cell is held fixed while its area alone grows by the fraction $2\eta$, polarization changes by $-2\eta P$ to first order. The change in cell height needs no separate correction, because $e_{33}$ describes the whole response of $P$ to normal strain. The area correction is needed only if $e_{31}$ is a proper piezoelectric constant, which leaves this effect out; an improper constant includes it, but must be defined with the same zincblende reference as $P_{\rm sp}$. One built on the full formal polarization, combined with these $P_{\rm sp}$, would be in error by about 2 μC/cm² at $R=0$. Taking $e_{31}$ as proper and $P_{\rm sp}^{\rm A}=-4.64$ μC/cm², the correction makes $P$ less negative and changes $\sigma(0)$ by −0.07 μC/cm².

**Field and strain.** With the field included, the free-surface condition is

$$2C_{13}\eta+C_{33}\eta_{zz}-e_{33}E=0.$$

The extra normal strain is $e_{33}E/C_{33}$, and the extra polarization is $e_{33}^2E/C_{33}$. Solving for strain and unscreened field together gives a change in $\sigma(0)$ of −0.06 μC/cm². Screening reduces the field and with it this correction.

**Temperature.** Assume a rough pyroelectric difference of 3 μC/(m² K) between AlN and GaN, linear interpolation, and heating by 150 K. With the misfit strain held fixed, the magnitude of the direct pyroelectric change is

$$0.3(3)(150)=135\ \mu{\rm C/m^2},$$

or about 0.01 μC/cm². Unequal thermal expansion also alters the misfit strain of a coherent layer; that contribution is not included here and can be of similar size.

The first two corrections together lower the coherent charge by about 5%. The bowing term has a larger effect. Core charge is absent in the coherent layer, but can outweigh these corrections once the layer relaxes.

An aluminium fraction of 0.3 and a thickness near 25 nm lie within the usual range for GaN high-electron-mobility transistors, but full relaxation is far from the usual aim for their barrier layers. The coherent value of $1.48\times10^{13}$ cm$^{-2}$ is of the same order as electron densities in such devices, roughly $10^{13}$ cm$^{-2}$. Real devices break the assumption of no mobile charge, and relaxed layers may also break that of neutral cores. In the filled-bond case of part (f), the latter shifts the fixed charge by −2.00 μC/cm². The value of $R$ was imposed throughout: the calculation does not predict the thickness at which dislocations form, or whether a layer under tension cracks instead.

The full set of values is given in the numerical output below.

## Numbers as computed

```
Al fraction x = 0.30
Inputs, rough typical values: GaN, AlN
a = 0.3189, 0.3112 nm
Psp = -3.4, -9.0 uC/cm2
Psp bowing coefficient = 2.1 uC/cm2
e31 = -49, -60 uC/cm2
e33 = 73, 146 uC/cm2
C13 = 103, 108 GPa
C33 = 405, 373 GPa
Alloy values and coherent strain
a0 = 0.31659 nm
Psp = -4.639 uC/cm2
bowing part of Psp = 0.441 uC/cm2
e31 = -52.3 uC/cm2
e33 = 94.9 uC/cm2
C13 = 104.5 GPa
C33 = 395.4 GPa
in-plane strain at R=0 = 0.730 %
normal strain at R=0 = -0.386 %
e31-e33*C13/C33 = -77.38 uC/cm2
piezoelectric P at R=0 = -1.129 uC/cm2
sigma_sp = 1.239 uC/cm2
sigma_pz = 1.129 uC/cm2
R, strain (%), sigma (uC/cm2), spontaneous share (%)
0.00, 0.730, 2.368, 52.3
0.25, 0.547, 2.086, 59.4
0.50, 0.365, 1.804, 68.7
0.75, 0.182, 1.521, 81.4
1.00, 0.000, 1.239, 100.0
sigma/e at R=0 = 1.478e+13 cm^-2
sigma/e at R=1 = 7.733e+12 cm^-2
sheet-stack sigma at R=1 = 1.239 uC/cm2
Neglected effects
excess cells at R=1 = 1.663e+13 cm^-2
filled-core charge at R=1 = -1.998 uC/cm2
net with filled cores = -0.759 uC/cm2
vernier length at R=1 = 43.7 nm
cell-area change of sigma, R=0 = -0.067 uC/cm2
field-strain change of sigma, R=0 = -0.062 uC/cm2
assumed pyroelectric difference = 3.0 uC/m2K
assumed heating = 150 K
thermal change, magnitude = 0.0135 uC/cm2
relative permittivity = 9.5
unscreened field, R=0 = 2.82 MV/cm
unscreened field, R=1 = 1.47 MV/cm
layer thickness = 25 nm
unscreened voltage, R=0 = 7.04 V
unscreened voltage, R=1 = 3.68 V
rough alloy gap = 4.0 eV
```
